# Why clustered mass defects scatter long-wavelength phonons more strongly: a numerical check

```python
# Result under test: N equal mass defects in a cluster much smaller than the
# phonon wavelength scatter N times more per defect (Born approximation) than
# isolated, randomly placed defects.
# delta = (defect mass - host mass)/host mass, V0 = volume per atom,
# k = phonon wavenumber, c = atomic fraction of defects, v = sound speed,
# sigma = total cross-section; one defect: sigma = V0^2 delta^2 k^4/(4 pi).
# Lattice tests use a simple cubic scalar lattice with unit spacing, unit host
# mass and unit springs: omega^2 = E = 6 - 2(cos kx + cos ky + cos kz).
import itertools
import numpy as np
from scipy import constants
from scipy.integrate import simpson
from scipy.special import j0, j1

pi = np.pi
rng = np.random.default_rng(12345)

# ---------- exact scattering by a lattice T-matrix ----------
block = np.array(list(itertools.product([0, 1], repeat=3)))
n_block = len(block)


def lattice_green(E, t_cut):
    """Green function for sites differing by one step along m = 0..3 axes.

    Time integral of the lattice propagator with a smooth far cut-off."""
    step = 0.02
    t = np.arange(0, int(round(2 * t_cut / step)) + 1) * step
    common = np.exp(1j * (E - 6) * t - (t / t_cut) ** 4)
    b0, b1 = j0(2 * t), 1j * j1(2 * t)
    return np.array([-1j * simpson(common * b0 ** (3 - m) * b1 ** m, x=t)
                     for m in range(4)])


def exact_sigma(sites, delta, k, green):
    """Total cross-section from the optical theorem, wave along x."""
    E = 2 - 2 * np.cos(k)
    strength = -delta * E
    steps = np.abs(sites[:, None, :] - sites[None, :, :]).sum(axis=2)
    G = green[steps]
    T = strength * np.linalg.inv(np.eye(len(sites)) - strength * G)
    wave = np.exp(1j * k * sites[:, 0])
    return -np.imag(wave.conj() @ T @ wave) / np.sin(k)


def gain_per_defect(delta, k, green):
    one = exact_sigma(block[:1], delta, k, green)
    return exact_sigma(block, delta, k, green) / (n_block * one)


k_long = 0.1
E_long = 2 - 2 * np.cos(k_long)
green_long = lattice_green(E_long, 3000.0)
# the Green function must satisfy its own defining equation at the origin
residual = abs((E_long - 6) * green_long[0] + 6 * green_long[1] - 1)
assert residual < 1e-4
weak = 0.01
one_exact = exact_sigma(block[:1], weak, k_long, green_long)
one_born = weak ** 2 * k_long ** 4 / (4 * pi)
assert abs(one_exact / one_born - 1) < 0.01      # lattice dispersion ~ k^2
gain_long = gain_per_defect(weak, k_long, green_long)
assert abs(gain_long / n_block - 1) < 0.01       # finite size ~ k^2/2

# ---------- random placement: phases of many defects ----------
side = 24
grid = np.array(list(itertools.product(range(side), repeat=3)))
coarse = 2 * np.array(list(itertools.product(range(side // 2), repeat=3)))
q_int = np.array([q for q in itertools.product([-1, 0, 1], repeat=3)
                  if q > (0, 0, 0)])
q_vecs = 2 * pi * q_int / side
site_phase = np.exp(-1j * grid @ q_vecs.T)
block_phase = np.exp(-1j * coarse @ q_vecs.T) * np.exp(
    -1j * block @ q_vecs.T).sum(axis=0)


def random_sum(phases, count, trials):
    amp = np.array([phases[rng.choice(len(phases), count, replace=False)]
                    .sum(axis=0) for _ in range(trials)])
    return np.mean(np.abs(amp) ** 2), np.mean(np.abs(amp.mean(axis=0)) ** 2)


n_clusters = 17
n_random = n_clusters * n_block
c_random = n_random / side ** 3
square, mean_square = random_sum(site_phase, n_random, 1500)
S_random = square / n_random
S_mean_part = mean_square / n_random
assert abs(S_random / (1 - c_random) - 1) < 0.04   # sampling error ~ 1 %
assert S_mean_part < 0.01
n_dense = int(0.3 * side ** 3)
S_dense = random_sum(site_phase, n_dense, 1500)[0] / n_dense
assert abs(S_dense / 0.7 - 1) < 0.04
S_clusters = random_sum(block_phase, n_clusters, 1500)[0] / n_random
shape = np.mean(np.prod(np.cos(q_vecs / 2) ** 2, axis=1))
assert abs(S_clusters / (n_block * (1 - c_random) * shape) - 1) < 0.04

# ---------- the mean extra mass only changes the speed ----------
ring, heavy, ring_delta = 400, 40, 1.5
springs = 2 * np.eye(ring) - np.roll(np.eye(ring), 1, 0) \
    - np.roll(np.eye(ring), -1, 0)
lowest = []
for _ in range(10):
    mass = np.ones(ring)
    mass[rng.choice(ring, heavy, replace=False)] += ring_delta
    values = np.linalg.eigvalsh(springs / np.sqrt(np.outer(mass, mass)))
    lowest.append(values[1:3].mean())
ring_ratio = np.mean(lowest) / (4 * np.sin(pi / ring) ** 2)
ring_expected = 1 / (1 + heavy / ring * ring_delta)
assert abs(ring_ratio / ring_expected - 1) < 5e-3

# ---------- worked example: Ge in Si (lengths in nm) ----------
a_si = constants.value('lattice parameter of silicon') * 1e9
V0 = a_si ** 3 / 8
m_si, m_ge = 28.085, 72.63
delta = (m_ge - m_si) / m_si
c, freq, v = 0.01, 1.0e12, 6000.0
omega = 2 * pi * freq
k = omega / v * 1e-9
wavelength = 2 * pi / k
bonds = np.array([[1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
centre = np.array([[0, 0, 0], [1, 1, 1]])
atoms = np.vstack([centre, bonds, centre[1] - bonds]) * a_si / 4
N = len(atoms)
r_gyr = np.sqrt(np.mean(np.sum((atoms - atoms.mean(axis=0)) ** 2, axis=1)))
distances = np.linalg.norm(atoms[:, None] - atoms[None, :], axis=2)


def born_gain(k_value, stretch=1.0):
    """Direction-averaged Born scattering per defect, one defect = 1."""
    return np.sum(np.sinc(k_value * stretch * distances / pi) ** 2) / N


# direct average over incoming and outgoing directions
mu, w_mu = np.polynomial.legendre.leggauss(8)
phi = np.arange(16) * 2 * pi / 16
MU, PHI = np.meshgrid(mu, phi, indexing='ij')
rho = np.sqrt(1 - MU ** 2)
dirs = np.stack([rho * np.cos(PHI), rho * np.sin(PHI), MU], -1).reshape(-1, 3)
w_dir = np.repeat(w_mu, 16) / 32
phase = np.exp(1j * k * dirs @ atoms.T)
gain_direct = w_dir @ np.abs(phase @ phase.conj().T) ** 2 @ w_dir / N
gain = born_gain(k)
gain_expanded = N * (1 - 2 * k ** 2 * r_gyr ** 2 / 3)
assert abs(gain_direct / gain - 1) < 1e-6
assert abs(gain_expanded / gain - 1) < 0.01
gain_apart = born_gain(k, 50.0)
assert abs(gain_apart - 1) < 0.1

sigma_one = V0 ** 2 * delta ** 2 * k ** 4 / (4 * pi)
density = c / V0
rate_iso = density * sigma_one * v * 1e9
rate_limit = N * rate_iso
rate_cluster = gain * rate_iso
rate_anh = 1.0e9      # rough room-temperature value at 1 THz


def path_um(rate):
    return v / rate * 1e6


# ---------- sizes of neglected effects ----------
k_cell = k * V0 ** (1 / 3)
green_ex = lattice_green(2 - 2 * np.cos(k_cell), 1000.0)
gain_weak = gain_per_defect(weak, k_cell, green_ex)
gain_full = gain_per_defect(delta, k_cell, green_ex)


def beyond_born(sites):
    return (exact_sigma(sites, delta, k_cell, green_ex) / delta ** 2) / (
        exact_sigma(sites, 1e-3, k_cell, green_ex) / 1e-6)


block_rg2 = np.mean(np.sum((block - 0.5) ** 2, axis=1))
assert abs(gain_weak / (n_block * (1 - 2 * k_cell ** 2 * block_rg2 / 3))
           - 1) < 0.01
stiff = 0.25          # rough relative stiffness contrast, Ge against Si


def transport_factor(s):
    return np.sum(w_mu * (delta - s * mu) ** 2 * (1 - mu)) / (2 * delta ** 2)


v_long, v_trans = 9000.0, 5400.0          # rough typical speeds in Si
speed_factor = v ** 3 * (1 / v_long ** 3 + 2 / v_trans ** 3) / 3
x_disp = np.arcsin(freq / 4.5e12)         # rough transverse band top 4.5 THz
disp_factor = (x_disp / np.sin(x_disp)) ** 2 / np.cos(x_disp)

print("TESTS ON MODEL LATTICES")
print(f"one defect, exact/Born sigma at k=0.1: {one_exact/one_born:.4f}")
print(f"8-site block, exact gain per defect at k=0.1: {gain_long:.3f}")
print(f"random defects inside one cubed wavelength: {n_random}")
print(f"their atomic fraction: {c_random:.5f}")
print(f"random: scattering per defect (one defect = 1): {S_random:.3f}")
print(f"random: part from the mean amplitude: {S_mean_part:.5f}")
print(f"random at fraction 0.3: scattering per defect: {S_dense:.3f}")
print(f"same atoms in 8-site blocks: per defect: {S_clusters:.2f}")
print(f"  block value expected with finite size: "
      f"{n_block*(1-c_random)*shape:.2f}")
print(f"ring, 10 % heavy atoms, delta 1.5: omega^2 ratio {ring_ratio:.4f}")
print(f"  ratio expected from mean mass: {ring_expected:.4f}")
print("EXAMPLE: Ge IN Si")
print(f"masses Si, Ge: {m_si:.3f}, {m_ge:.2f} u; delta = {delta:.4f}")
print(f"lattice parameter: {a_si:.4f} nm; V0 = {V0:.5f} nm^3")
print(f"Ge fraction {c:.2f}; frequency {freq/1e12:.1f} THz; v {v:.0f} m/s")
print(f"omega = {omega:.4e} rad/s; k = {k:.4f} nm^-1")
print(f"wavelength = {wavelength:.2f} nm")
print(f"Ge atoms in one cubed wavelength: {c*wavelength**3/V0:.0f}")
print(f"cluster: N = {N}, radius of gyration {r_gyr:.4f} nm")
print(f"largest distance in cluster: {distances.max():.3f} nm")
print(f"k times radius of gyration: {k*r_gyr:.3f}")
print(f"sigma of one Ge atom: {sigma_one:.4e} nm^2")
print(f"sigma of cluster, N^2 limit: {N**2*sigma_one:.4e} nm^2")
print(f"Born gain per defect with finite size: {gain:.3f}")
print(f"  from direct angular quadrature: {gain_direct:.3f}")
print(f"  from radius-of-gyration expansion: {gain_expanded:.3f}")
print(f"gain with atoms moved 50 times farther apart: {gain_apart:.3f}")
for f_thz in (0.1, 2.0, 3.0):
    print(f"Born gain at {f_thz:.1f} THz (linear dispersion): "
          f"{born_gain(k*f_thz*1e12/freq):.3f}")
print(f"rate isolated: {rate_iso:.3e} s^-1; path {path_um(rate_iso):.2f} um")
print(f"rate N-fold limit: {rate_limit:.3e} s^-1; "
      f"path {path_um(rate_limit):.2f} um")
print(f"rate clustered, finite size: {rate_cluster:.3e} s^-1; "
      f"path {path_um(rate_cluster):.2f} um")
print(f"rough anharmonic rate, 300 K: {rate_anh:.1e} s^-1; "
      f"path {path_um(rate_anh):.1f} um")
print(f"total path, isolated + anharmonic: "
      f"{path_um(rate_iso+rate_anh):.2f} um")
print(f"total path, clustered + anharmonic: "
      f"{path_um(rate_cluster+rate_anh):.2f} um")
print("NEGLECTED EFFECTS")
print(f"speed change from mean mass, -c delta/2: {-50*c*delta:.2f} %")
print(f"cubic-cell model: k times cell edge = {k_cell:.4f}")
print(f"multiple scattering, one atom: sigma x {beyond_born(block[:1]):.3f}")
print(f"multiple scattering, 8-site block: sigma x {beyond_born(block):.3f}")
print(f"block gain per defect, weak delta: {gain_weak:.3f}")
print(f"block gain per defect, Ge delta, exact: {gain_full:.3f}")
print(f"stiffness contrast -{stiff}: momentum-loss rate x "
      f"{transport_factor(-stiff):.3f}")
print(f"stiffness contrast +{stiff}: momentum-loss rate x "
      f"{transport_factor(stiff):.3f}")
print(f"rough speeds L, T: {v_long:.0f}, {v_trans:.0f} m/s; "
      f"isolated rate x {speed_factor:.3f}")
print(f"Born gain using transverse speed: {born_gain(k*v/v_trans):.3f}")
print(f"transverse dispersion: density of final states x {disp_factor:.3f}")
print("checks complete")
```

Running it gives:

```
TESTS ON MODEL LATTICES
one defect, exact/Born sigma at k=0.1: 1.0009
8-site block, exact gain per defect at k=0.1: 7.961
random defects inside one cubed wavelength: 136
their atomic fraction: 0.00984
random: scattering per defect (one defect = 1): 0.985
random: part from the mean amplitude: 0.00063
random at fraction 0.3: scattering per defect: 0.701
same atoms in 8-site blocks: per defect: 7.68
  block value expected with finite size: 7.64
ring, 10 % heavy atoms, delta 1.5: omega^2 ratio 0.8699
  ratio expected from mean mass: 0.8696
EXAMPLE: Ge IN Si
masses Si, Ge: 28.085, 72.63 u; delta = 1.5861
lattice parameter: 0.5431 nm; V0 = 0.02002 nm^3
Ge fraction 0.01; frequency 1.0 THz; v 6000 m/s
omega = 6.2832e+12 rad/s; k = 1.0472 nm^-1
wavelength = 6.00 nm
Ge atoms in one cubed wavelength: 108
cluster: N = 8, radius of gyration 0.2629 nm
largest distance in cluster: 0.592 nm
k times radius of gyration: 0.275
sigma of one Ge atom: 9.6530e-05 nm^2
sigma of cluster, N^2 limit: 6.1779e-03 nm^2
Born gain per defect with finite size: 7.607
  from direct angular quadrature: 7.607
  from radius-of-gyration expansion: 7.596
gain with atoms moved 50 times farther apart: 1.010
Born gain at 0.1 THz (linear dispersion): 7.996
Born gain at 2.0 THz (linear dispersion): 6.561
Born gain at 3.0 THz (linear dispersion): 5.184
rate isolated: 2.892e+08 s^-1; path 20.74 um
rate N-fold limit: 2.314e+09 s^-1; path 2.59 um
rate clustered, finite size: 2.200e+09 s^-1; path 2.73 um
rough anharmonic rate, 300 K: 1.0e+09 s^-1; path 6.0 um
total path, isolated + anharmonic: 4.65 um
total path, clustered + anharmonic: 1.87 um
NEGLECTED EFFECTS
speed change from mean mass, -c delta/2: -0.79 %
cubic-cell model: k times cell edge = 0.2844
multiple scattering, one atom: sigma x 1.068
multiple scattering, 8-site block: sigma x 1.203
block gain per defect, weak delta: 7.689
block gain per defect, Ge delta, exact: 8.658
stiffness contrast -0.25: momentum-loss rate x 0.903
stiffness contrast +0.25: momentum-loss rate x 1.113
rough speeds L, T: 9000, 5400 m/s; isolated rate x 1.013
Born gain using transverse speed: 7.519
transverse dispersion: density of final states x 1.043
checks complete
```
